Midgap Evanescent Decay: Two Coupled Bands against One Parabolic Band

**Setting**

A metal fills x < 0 and a semiconductor of gap Eg fills x > 0. A metal electron whose energy lies in the gap cannot propagate in the semiconductor, but its wavefunction enters it with an amplitude that falls as exp(−κx). The constant κ sets how far metal states reach below a contact and how strongly a thin layer suppresses tunnelling.

Near the band edges the semiconductor is described by envelope functions and the Hamiltonian

H(k) = (Eg/2) σz + ħvk σx,

where σx and σz are Pauli matrices, the upper component belongs to the conduction-edge state, the lower one to the valence-edge state, and v > 0 measures the coupling between them. Energy E is counted from midgap, so the edges lie at ±Eg/2. Until part (f) there is no electric field and no wavevector parallel to the interface. Decay constants refer to amplitude; the density falls at the rate 2κ.

For numbers, take rough typical values for an InGaAs photodetector layer at 300 K: Eg = 0.75 eV and conduction-edge mass m = 0.040 m0, with m0 the free-electron mass and ħ²/m0 = 0.07620 eV nm².

**Part (a).** Find the bands and the masses at both edges. Express v through Eg and m, and evaluate ħv.

**Answer.** The eigenvalue condition is

(Eg/2 − E)(−Eg/2 − E) − (ħvk)² = 0.

The product of the brackets is E² − (Eg/2)², so

E² = (Eg/2)² + (ħvk)².

For small k the square root is expanded to first order in k²:

E = ±(Eg/2) √[1 + (2ħvk/Eg)²] ≈ ±[Eg/2 + ħ²v²k²/Eg].

A parabolic conduction band has the form Eg/2 + ħ²k²/(2m). Equating the coefficients of k² gives 1/(2m) = v²/Eg, or

v² = Eg/(2m).

The valence band is the mirror image, with curvature mass −m, which is a hole mass +m. Numerically,

ħv = √[0.07620 × 0.75/(2 × 0.040)] eV nm = 0.845 eV nm.

**Part (b).** For |E| < Eg/2, find the decay constant κ2 of the solution that decays into the semiconductor, and the ratio of its conduction and valence weights. Rewrite κ2 in terms of the depth below the conduction edge, ε = Eg/2 − E. Where in the gap is the decay fastest?

**Answer.** In real space k becomes −i d/dx. Acting on (c, u) exp(−κ2x), this operator gives the factor iκ2. The two rows of Hψ = Eψ are then

(Eg/2 − E) c + iħvκ2 u = 0,

iħvκ2 c − (Eg/2 + E) u = 0.

A nonzero solution needs a vanishing determinant:

−(Eg/2 − E)(Eg/2 + E) − (iħvκ2)² = 0.

Since (iħvκ2)² = −ħ²v²κ2², this becomes

ħ²v²κ2² = (Eg/2)² − E².

The second row gives u = iħvκ2 c/(Eg/2 + E). Taking the squared modulus and inserting the last result,

|u|²/|c|² = (Eg/2 − E)(Eg/2 + E)/(Eg/2 + E)² = (Eg/2 − E)/(Eg/2 + E).

The state is therefore mostly conduction-like near the conduction edge, mostly valence-like near the valence edge, and an equal mixture at midgap.

In terms of ε, the two factors are Eg/2 − E = ε and Eg/2 + E = Eg − ε. With v² = Eg/(2m),

κ2² = ε(Eg − ε) × 2m/(ħ²Eg) = (2mε/ħ²)(1 − ε/Eg).

The product ε(Eg − ε) vanishes at both edges and has its maximum where its derivative Eg − 2ε is zero. The decay is fastest at midgap, ε = Eg/2, where

κ2 = √(mEg/2)/ħ.

**Part (c).** A second calculation keeps a single parabolic conduction band of the same edge mass m and continues it into the gap. Find its decay constant κ1 and the ratio κ1/κ2 as a function of ε. Give the ratio at midgap, explain its origin, and discuss both band edges.

**Answer.** The single-band equation is

−(ħ²/2m) ψ″ + (Eg/2) ψ = Eψ.

With ψ = exp(−κ1x), ψ″ = κ1²ψ, so ħ²κ1²/(2m) = Eg/2 − E = ε and

κ1² = 2mε/ħ².

Dividing by the result of part (b), the factor 2mε/ħ² cancels:

κ1/κ2 = 1/√(1 − ε/Eg).

At midgap ε/Eg = 1/2. There κ1 = √(mEg)/ħ and

κ1/κ2 = √2.

The one-band value is larger than the two-band value by a factor of √2.

The missing ingredient is the valence component. The two-band result can be written κ2² = 2m(ε)ε/ħ² with an energy-dependent mass m(ε) = m(1 − ε/Eg), which has dropped to m/2 at midgap. A one-band calculation with mass m/2 would thus give the right midgap κ, but it would be wrong near the conduction edge, where the mass is m.

For ε much smaller than Eg the ratio is approximately 1 + ε/(2Eg), and the two descriptions merge. Towards the valence edge they separate completely. The two-band κ returns to zero, because a propagating valence state becomes available there, while the one-band κ rises to √(2mEg)/ħ, since that model contains no valence band.

**Part (d).** Evaluate both midgap decay constants and the decay lengths. Compare the factors exp(−2κd) for a film of thickness d = 5 nm. How does the discrepancy vary through the gap?

**Answer.** The squares are

κ2² = 0.040 × 0.75/(2 × 0.07620) nm⁻² = 0.197 nm⁻²,

κ1² = 0.040 × 0.75/0.07620 nm⁻² = 0.394 nm⁻².

Hence κ2 = 0.444 nm⁻¹ and κ1 = 0.627 nm⁻¹. The amplitude decay lengths 1/κ are 2.25 nm and 1.59 nm; the density decay lengths 1/(2κ) are 1.13 nm and 0.80 nm. The single band makes the metal states look more tightly confined to the interface than they are in the two-band model.

For the film,

two bands: exp(−2κ2d) = 1.18 × 10⁻²,

one band: exp(−2κ1d) = 1.88 × 10⁻³.

The modest error in κ has become a factor of 6.3 in the exponential, and this factor, exp[2(κ1 − κ2)d], grows with thickness. These are not complete transmission probabilities, which also contain prefactors set by the matching at the two interfaces.

At other depths the formulas give, in nm⁻¹:

ε/Eg = 0.1: κ2 = 0.266, κ1 = 0.281, ratio 1.05

ε/Eg = 0.3: κ2 = 0.407, κ1 = 0.486, ratio 1.20

ε/Eg = 0.5: κ2 = 0.444, κ1 = 0.627, ratio 1.41

ε/Eg = 0.8: κ2 = 0.355, κ1 = 0.794, ratio 2.24

Between the last two rows κ2 falls while κ1 still rises. The one-band error there is one of trend as well as of size.

**Part (e).** Does the midgap ratio follow from equal edge masses alone? Consider two extensions, each with a term of strength 1/M from more remote bands:

(i) add (ħ²k²/2M) σz, which keeps the masses equal;

(ii) add ħ²k²/2M times the unit matrix, which makes them unequal.

In each case hold Eg and the conduction mass m fixed, let β = m/M, and find the midgap decay constant. Take 0 < β < 1 in (i) and 0 < β < 1/2 in (ii), where a larger β would turn the valence edge from a maximum into a minimum. Apply (ii) to a light-hole mass of 0.050 m0, a rough value.

**Answer.** It is convenient to measure the new κ against the one-band midgap value through x = κ²/κ1². Since ħ²κ1² = mEg, we have ħ²κ² = x mEg, and therefore

ħ²κ²/(2M) = βx Eg/2.

In both cases the conduction-edge curvature is the sum of the direct term and the coupling term of part (a):

1/m = 1/M + 2v²/Eg, so v² = (1 − β)Eg/(2m).

This gives ħ²v²κ² = (1 − β)x Eg²/2.

*Case (i).* The bands are E² = (Eg/2 + ħ²k²/2M)² + ħ²v²k². At E = 0 with k = iκ, every k² becomes −κ²:

(Eg/2 − ħ²κ²/2M)² = ħ²v²κ².

Inserting the expressions above and dividing by Eg²/4,

(1 − βx)² = 2(1 − β)x.

Expanding the left side and collecting the terms linear in x, −2βx − 2x + 2βx = −2x, leaves

β²x² − 2x + 1 = 0.

There are two decaying solutions. The slower one, which reaches deepest, belongs to the smaller root:

x = [1 − √(1 − β²)]/β² = 1/[1 + √(1 − β²)].

The second form follows on multiplying numerator and denominator by 1 + √(1 − β²). Hence

κ1/κ = √[1 + √(1 − β²)].

For β = 0.2, 0.5 and 0.8 the ratio is 1.407, 1.366 and 1.265. It starts from √2 at β → 0 and falls to 1 at β → 1, where v vanishes and each band decays on its own. Equal masses are therefore not sufficient: within this equal-mass family, the factor √2 is reached only when the edge mass comes entirely from the coupling between the two bands. For small β the ratio is approximately √2(1 − β²/8), so a small remote contribution of this symmetric kind does little harm.

*Case (ii).* The common term shifts both bands: (E − ħ²k²/2M)² = (Eg/2)² + ħ²v²k². At E = 0 and k = iκ,

(ħ²κ²/2M)² = (Eg/2)² − ħ²v²κ².

The same substitutions and division by Eg²/4 give

β²x² + 2(1 − β)x = 1.

The product of the roots is −1/β², so one root is positive and describes decay. The negative root means a real k; for small β it lies at large k, outside the range of an expansion about the band edges, and is discarded.

The hole mass mh obeys 1/mh = 2v²/Eg − 1/M. Subtracting this from the equation for 1/m gives 2/M = 1/m − 1/mh, hence

β = (1 − m/mh)/2 = (1 − 0.040/0.050)/2 = 0.10.

The positive root is x = 0.554, so κ = κ1√x = 0.467 nm⁻¹. This is 5.2 % above the symmetric two-band value, and the ratio drops to 1.34.

The free-electron kinetic energy is itself a common term, with M = m0 and β = 0.040. Alone it would raise κ by 2.0 % and imply a hole mass of 0.0435 m0. It must not be added to the 5.2 %, because in this model the mass of 0.050 m0 fixes the whole common term. In a real material the split-off band, left out here, also makes the masses unequal and changes κ by a different amount, so the 5.2 % holds only for a common term.

**Part (f).** An extended contact also supplies electrons with a wavevector q parallel to the interface. Suppose the model is isotropic and all q enter with equal density at x = 0. Find the local decay constant of the total density at depth x, and evaluate it at midgap for x = 5 nm in both models.

**Answer.** For isotropic coupling and any one direction of q, the added term can be written as ħvq σy. The three Pauli matrices anticommute, so the cross terms in H² cancel and E² = (Eg/2)² + ħ²v²(k² + q²). With k = is, where s is the decay constant at given q,

s² = κ² + q².

The isotropic single band gives the same rule, with κ1 for κ, because its kinetic energy is ħ²(k² + q²)/2m.

Summing over the two-dimensional q, and dropping a constant factor, the density is

D(x) = ∫₀^∞ q exp(−2sx) dq.

From s² = κ² + q² follows q dq = s ds, with s running from κ to infinity. Integration by parts gives

D(x) = exp(−2κx) [κ/(2x) + 1/(4x²)] = exp(−2κx)(1 + 2κx)/(4x²).

The local amplitude decay constant is half the logarithmic rate of fall of D:

K(x) = −½ d(ln D)/dx = κ + 1/x − κ/(1 + 2κx).

At x = 5 nm,

two bands: K = 0.444 + 0.200 − 0.082 = 0.562 nm⁻¹,

one band: K = 0.627 + 0.200 − 0.086 = 0.741 nm⁻¹.

The two-band value is 27 % above κ2, and the ratio of the models is 1.32. Oblique states die out faster. This adds nearly the same amount to K in both models, which brings their ratio closer to 1. For κx much larger than 1, K approaches κ + 1/(2x); states with q near zero then dominate and the ratio tends back to √2.

**Part (g).** Let the layer be n-type with 1.0 × 10¹⁷ donors per cm³ and relative permittivity 14, and let the Fermi level at the contact lie at midgap. Estimate how much the depletion field changes κ over one amplitude decay length. Estimate also the effect of cooling by 100 K, with v held fixed and a rough gap slope of −0.30 meV/K.

**Answer.** Take the bulk Fermi level at the conduction edge. The bands then bend by eφ = Eg/2 = 0.375 eV. For uniform donor charge eN the field falls linearly from F at the contact to zero at depth W. Gauss's law gives F = eNW/ε_s, with ε_s the permittivity, and the area under the field gives φ = FW/2. Eliminating W,

F = √(2eNφ/ε_s) = 0.0985 MV/cm, W = 2φ/F = 76 nm.

In the units of the decay problem F is 0.00985 V/nm. Going into the semiconductor, the conduction edge falls towards the Fermi level, so a state at fixed energy moves up from midgap. Over 2.25 nm it moves by

E = 0.00985 × 2.254 eV = 0.022 eV.

The formulas of parts (b) and (c), divided by their midgap values, give the local changes at this same distance of 2.25 nm in both models:

two bands: √[1 − (2E/Eg)²] − 1 = −0.18 %,

one band: √(1 − 2E/Eg) − 1 = −3.0 %.

The two-band change is second order in E because midgap is the maximum of κ2. The single band has no such maximum and responds at first order. Both figures describe the zero-field κ taken at the local energy. The slope of the actual wavefunction also contains a contribution from its slowly varying prefactor, which is of comparable size and is left out here.

The zero-temperature Fermi energy of this electron density, ħ²(3π²N)^(2/3)/(2m) = 0.020 eV, is comparable with kT = 0.026 eV. Placing the bulk Fermi level at the band edge is therefore uncertain by a few hundredths of an eV, small beside 0.375 eV. The estimate does not carry over to heavily doped ohmic contacts. At 10¹⁹ cm⁻³ and the same band bending, F would be ten times larger and W only 7.6 nm. With the fall of the field included, the shift over 2.25 nm would be 0.19 eV, which is no longer small beside Eg/2. At this doping the bulk Fermi level also lies well above the conduction edge, so a contact level at midgap would require more band bending and give a still larger shift.

On cooling by 100 K the gap grows to 0.780 eV. At fixed v, part (a) gives m = Eg/(2v²), and then

κ2 = √(mEg/2)/ħ = Eg/(2ħv).

So κ2 rises in proportion to Eg, by 4.0 %. The one-band value √(mEg)/ħ scales in the same way, and the ratio stays at √2.

**Part (h).** Which of these results can be carried over to a real metal contact on InGaAs?

**Answer.** The gap and the electron mass are in the usual range for InGaAs grown on InP, but the midgap Fermi level is not typical. Metals on the n-type material tend to give a low barrier, roughly 0.2 eV, so the relevant depth is nearer ε = 0.3 Eg than 0.5 Eg. There the one-band error in κ is about 20 % instead of 41 %. The midgap result applies to states that really lie at midgap, whatever the position of the Fermi level.

Of the midgap corrections estimated here for the layer with 10¹⁷ donors per cm³, the spread of parallel wavevectors is the largest, 27 % in κ at 5 nm under the assumption of equal injection. It depends strongly on depth, from 67 % at 2.25 nm to 6 % at 20 nm, and at 5 nm it drops to 18 % if only q below 0.5 nm⁻¹ is injected. A real metal and its interface favour some q over others, so that number indicates a scale. The unequal light-hole mass follows with about 5 %, if a common k² term is its only cause. This order holds at midgap only. At ε = 0.3 Eg, κ2 is off its maximum and responds to the field at first order: with a band bending of 0.225 eV the local κ2 falls by 2.5 % over one decay length and by about 5 % at 5 nm, while the light-hole correction shrinks to 3 %. The two are then comparable and of opposite sign. The model also omits the heavy-hole band, image forces, and interface layers or defects, whose effects have not been estimated. A decay constant from the two-band formula is thus a better starting value than the one-band result when conduction–valence coupling supplies nearly all of 1/m, but it does not by itself predict a contact resistance.
